# KKR forces: ionic Hellmann-Feynman term, core correction and Pulay terms: verification in Python

```python
# Result under test (Hartree atomic units; V = electron potential energy).
# (a) Ionic Hellmann-Feynman force for a spherical core n_c on nucleus Z:
#     F_z = Z sqrt(3/4pi) lim V_C,10(r)/r + sqrt(4pi/3) int r^2 n_c'(r) V_eff,10(r) dr,
#     V_C = Coulomb potential of all charges except the own nucleus, V_10 = Y_10 component.
#     Tested on Li2 (LDA) against finite differences of total energies.
# (b) KKR cut at l<=L solves T + sum P V P exactly (P: l<=L projector, Q=1-P), so
#     -d(eps)/dR = <P psi|dV/dz|P psi> + 2<P psi|V|(Q dz P - P dz Q) psi>  (HF + Pulay).
#     Tested on a two-site full-potential model; linearised waves (omega = eps - E_nu)
#     add a Pulay term ~ omega^2 while the eigenvalue error is ~ omega^4.
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import spherical_in as si, spherical_kn as sk, eval_legendre, erf
from scipy.constants import physical_constants as pc
from pyscf import gto, df
from pyscf.dft import libxc
pi = np.pi
EVA = pc['Hartree energy in eV'][0] / (pc['Bohr radius'][0] * 1e10)
def Y(l, x): return np.sqrt((2 * l + 1) / (4 * pi)) * eval_legendre(l, x)

# ---------------- Li2, atom A at z=R, atom B at z=0, sigma functions only -------------
Z, R0, XC = 3.0, 4.5, 'LDA,VWN'
ex = 0.025 * 2.8 ** np.arange(12)
BAS = [[0, [a, 1.]] for a in ex] + [[1, [a, 1.]] for a in ex[:10]] + [[2, [a, 1.]] for a in ex[1:4]]

class Li2:
    def __init__(s, R):
        s.R = R
        s.mol = m = gto.M(atom=[['Li', (0, 0, R)], ['Li', (0, 0, 0)]], basis={'Li': BAS}, unit='Bohr', verbose=0)
        loc, nb = m.ao_loc_nr(), range(m.nbas)
        s.idx = np.array([loc[b] + (0, 2, 2)[m.bas_angular(b)] for b in nb])
        s.sfun = [[b for b in nb if m.bas_angular(b) == 0 and m.bas_atom(b) == a] for a in (0, 1)]
        s.ix = np.ix_(s.idx, s.idx)
        s.S, s.T = m.intor('int1e_ovlp')[s.ix], m.intor('int1e_kin')[s.ix]
        s.h = s.T - Z * s.rinv((0, 0, R)) - Z * s.rinv((0, 0, 0))
        s.tri = np.tril_indices(len(s.idx))
        I, J = s.idx[s.tri[0]], s.idx[s.tri[1]]
        p = (I * (I + 1) // 2 + J).astype(np.int64)
        hi, lo = np.maximum.outer(p, p), np.minimum.outer(p, p)
        s.eri = m.intor('int2e', aosym='s8').ravel()[hi * (hi + 1) // 2 + lo]
        x, wx = leg.leggauss(100); u, wu = leg.leggauss(48)
        r, dr = 1.5 * (1 + x) / (1 - x), 3.0 * wx / (1 - x) ** 2
        C, W = [], []
        for zc, sg in ((R, 1), (0., -1)):      # Becke partition, axial symmetry
            X, Zc = np.outer(r, np.sqrt(1 - u * u)).ravel(), zc + np.outer(r, u).ravel()
            nu = sg * (np.hypot(X, Zc - R) - np.hypot(X, Zc)) / R
            for _ in range(3): nu = 1.5 * nu - 0.5 * nu ** 3
            w = 2 * pi * np.outer(r * r * dr, wu).ravel() * 0.5 * (1 - nu)
            k = (np.repeat(r, len(u)) < 22) & (1 - nu > 1e-13)
            C.append(np.c_[X, 0 * X, Zc][k]); W.append(w[k])
        s.xyz, s.w = np.vstack(C), np.concatenate(W)
        s.ao = s.aos(s.xyz)
    def aos(s, xyz): return s.mol.eval_gto('GTOval_sph', np.ascontiguousarray(xyz))[:, s.idx].copy()
    def rinv(s, p):
        with s.mol.with_rinv_origin(p): return s.mol.intor('int1e_rinv', hermi=1)[s.ix]
    def coul(s, dm):
        j = np.zeros_like(dm); j[s.tri] = s.eri @ (2 * dm - np.diag(np.diag(dm)))[s.tri]
        return j + j.T - np.diag(np.diag(j))
    def veff(s, dm, extra=0.):
        J = s.coul(dm); rho = np.maximum(((s.ao @ dm) * s.ao).sum(1) + extra, 0)
        exc, vxc = libxc.eval_xc(XC, rho, spin=0, deriv=1)[:2]
        return J + s.ao.T @ (s.ao * (s.w * vxc[0])[:, None]), 0.5 * (J * dm).sum() + (s.w * rho * exc).sum()
    def states(s, F, ks):
        c = eigh(F, s.S)[1][:, ks]; return 2 * c @ c.T
    def core(s, F, a):                        # s functions see only the spherical part of F
        k = np.ix_(s.sfun[a], s.sfun[a]); e, c = eigh(F[k], s.S[k])
        dm = np.zeros_like(F); dm[k] = 2 * np.outer(c[:, 0], c[:, 0]); return e[0], dm
    def scf(s, occ, v, h=None, extra=0.):
        h = s.h if h is None else h; xs, rs = [], []
        for _ in range(90):
            dm = occ(h + v); vo, e2 = s.veff(dm, extra); res = vo - v
            if abs(res).max() < 2e-8: return (h * dm).sum() + e2, dm, v
            xs, rs = (xs + [v.ravel()])[-8:], (rs + [res.ravel()])[-8:]
            x, q = xs[-1], rs[-1]
            if len(xs) > 2:
                dX, dR = np.array(xs[:-1]) - x, np.array(rs[:-1]) - q
                c = np.linalg.lstsq(dR.T, -q, rcond=1e-12)[0]; x, q = x + c @ dX, q + c @ dR
            v = (x + 0.5 * q).reshape(v.shape)
        raise RuntimeError('SCF not converged')
    def both(s, v):
        a = s.scf(lambda F: s.states(F, [2]) + s.core(F, 0)[1] + s.core(F, 1)[1], v)
        b = s.scf(lambda F: s.states(F, [0, 1, 2]), a[2])
        return a, b, a[0] + Z * Z / s.R, b[0] + Z * Z / s.R
    def vc10(s, dm, r):                       # Y_10 component of V_C about A
        u, wu = leg.leggauss(16)
        ve = np.array([(dm * s.rinv((r * np.sqrt(1 - t * t), 0, s.R + r * t))).sum() for t in u])
        return 2 * pi * (wu * ve * Y(1, u)).sum() + Z * np.sqrt(4 * pi / 3) * min(r, s.R) / max(r, s.R) ** 2

m0 = Li2(R0)
sph, ae, Es, Ea = m0.both(0.8 * m0.veff(m0.states(m0.h, [0, 1]))[0])
dm, F = sph[1], m0.h + sph[2]
(eA, dA), (eB, dB) = m0.core(F, 0), m0.core(F, 1)
eps = eigh(F, m0.S)[0]; gap = 2 * (eA + eB - eps[0] - eps[1])
k = np.ix_(m0.sfun[0], m0.sfun[0]); a = np.array([m0.mol.bas_exp(b)[0] for b in m0.sfun[0]])
t = np.tril_indices(len(a)); pe = np.add.outer(a, a)[t]
qc = dA[k] * m0.S[k]; qc = (2 * qc - np.diag(np.diag(qc)))[t]   # core = sum of Gaussian charges
field = np.sqrt(3 / (4 * pi)) * m0.vc10(dm, 5e-4) / 5e-4
rel = m0.xyz - [0, 0, R0]
field3d = (m0.w * ((m0.ao @ (dm - dA)) * m0.ao).sum(1) * rel[:, 2] / (rel ** 2).sum(1) ** 1.5).sum() + Z / R0 ** 2
assert abs(field - field3d) < 2e-5 and abs(qc.sum() - 2) < 1e-10
edges = [0, .02, .1, .4, 1, 2, 3.2, R0, 7]; x, wx = leg.leggauss(7); u, wu = leg.leggauss(40)
rr = np.concatenate([p + (q - p) * (x + 1) / 2 for p, q in zip(edges, edges[1:])])
ww = np.concatenate([(q - p) * wx / 2 for p, q in zip(edges, edges[1:])])
dnc = (qc * (pe / pi) ** 1.5 * (-2 * pe * rr[:, None]) * np.exp(-pe * rr[:, None] ** 2)).sum(1)
X = np.outer(rr, np.sqrt(1 - u * u)).ravel()
ao = m0.aos(np.c_[X, 0 * X, R0 + np.outer(rr, u).ravel()])
vx = libxc.eval_xc(XC, np.maximum(((ao @ dm) * ao).sum(1), 0), spin=0, deriv=1)[1][0].reshape(len(rr), -1)
Fn = Z * field
FcC = np.sqrt(4 * pi / 3) * (ww * rr ** 2 * dnc * np.array([m0.vc10(dm, r) for r in rr])).sum()
FcX = np.sqrt(4 * pi / 3) * (ww * rr ** 2 * dnc * (2 * pi * vx @ (wu * Y(1, u)))).sum()
Fion = Fn + FcC + FcX
def frozen(dz):     # nucleus A and its rigid core move; basis and grid stay (constants dropped)
    zA = R0 + dz
    aux = gto.M(atom=[['He', (0, 0, zA)]], basis={'He': [[0, [p, 1.]] for p in pe]}, unit='Bohr', verbose=0)
    assert np.allclose([aux.bas_exp(b)[0] for b in range(aux.nbas)], pe)
    n = m0.mol.nao
    j3 = df.incore.aux_e2(m0.mol, aux, intor='int3c2e', aosym='s1').reshape(n, n, -1)
    vA = (j3 @ (qc * (pe / pi) ** 1.5 / (2 * pe / pi) ** 0.75))[m0.ix]
    h = m0.T - Z * m0.rinv((0, 0, zA)) - Z * m0.rinv((0, 0, 0)) + vA
    nA = np.exp(-np.outer(((m0.xyz - [0, 0, zA]) ** 2).sum(1), pe)) @ (qc * (pe / pi) ** 1.5)
    E = m0.scf(lambda G: m0.states(G, [2]) + dB, sph[2] - m0.coul(dA), h, nA)[0]
    return E + Z * Z / zA - Z * (qc * erf(np.sqrt(pe) * zA)).sum() / zA
Ffix = -(frozen(1e-4) - frozen(-1e-4)) / 2e-4
Fhf_ae = Z * np.sqrt(3 / (4 * pi)) * m0.vc10(ae[1], 5e-4) / 5e-4
Ep, Em = Li2(R0 + 0.01).both(sph[2])[2:], Li2(R0 - 0.01).both(sph[2])[2:]
Fs, Fa = -(Ep[0] - Em[0]) / 0.02, -(Ep[1] - Em[1]) / 0.02
print(f"Li2 LDA, R = {R0} bohr, 12s10p3d, s exponents {ex[0]} to {ex[-1]:.0f} bohr^-2, ratio 2.8")
print(f"levels 1sg 1su 2sg = {eps[0]:.6f} {eps[1]:.6f} {eps[2]:.6f} Ha; spherical core {eA:.6f} Ha")
print(f"E spherical core = {Es:.6f} Ha, E all-electron = {Ea:.6f} Ha")
print(f"E_sph - E_ae = {Es - Ea:.3e} Ha, gap = {gap:.3e} Ha, ratio = {(Es - Ea) / gap:.3f}")
print(f"dV_C/dz(0): l=1 limit {field:.6f}, density integral {field3d:.6f} Ha/bohr")
for n_, v_ in (("nuclear term Z dV_C/dz", Fn), ("core term, Coulomb", FcC), ("uniform-field value -2 dV_C/dz", -2 * field),
               ("core term, xc", FcX), ("core term, total", FcC + FcX), ("ionic HF force", Fion),
               ("FD fixed basis, rigid core", Ffix), ("FD moving basis, spherical core", Fs),
               ("FD moving basis, all-electron", Fa), ("bare HF, all-electron density", Fhf_ae)):
    print(f"{n_}: {v_:.6f} Ha/bohr")
print(f"ionic - FD fixed = {Fion - Ffix:.1e}, ionic - FD sph = {Fion - Fs:.1e}, sph - ae = {Fs - Fa:.1e} Ha/bohr")
print(f"error without core term = {Fn - Fa:.6f} Ha/bohr")
print(f"ionic force = {Fion * EVA:.4f} eV/Angstrom, all-electron FD = {Fa * EVA:.4f} eV/Angstrom")
assert abs(Fion - Ffix) < 2e-5            # limit: two different xc quadratures
assert abs(Fion - Fs) < 5e-4              # limit: Pulay term of the Gaussian valence basis
assert abs(Fhf_ae - Fa) < 1e-3            # same, with the polarised core in the basis
assert abs(Fs - Fa) < 0.05 * abs(FcC + FcX) and 0.3 < (Es - Ea) / gap < 3

# ---------------- two-site full-potential KKR, site A at z=d, site B at z=0 -----------
S, d0, NP = 2.0, 4.5, 24
PAR, SG = [(1.5, 0.1, 0.05), (1.4, -0.1, 0.05)], (1, -1)
xg, wg = leg.leggauss(NP); r, wr = S * (xg + 1) / 2, S * wg / 2; Id = np.eye(NP + 1)
B0 = leg.legvander(xg, NP); B1 = leg.legvander(xg, NP - 1) @ leg.legder(Id) * 2 / S
B2 = leg.legvander(xg, NP - 2) @ leg.legder(Id, 2) * 4 / S ** 2
e1 = (leg.legvander(np.array([1.]), NP - 1) @ leg.legder(Id))[0] * 2 / S
mu, wm = leg.leggauss(40); Ya = Y(np.arange(8)[:, None], mu)
Vll, dVz, cache = [], [], {}
for Zn, v1, v2 in PAR:
    rc = r[:, None]; z = rc * mu; g = 1 - rc ** 2 / S ** 2; br = -Zn / rc + v1 * z + v2 * (3 * z * z - rc ** 2)
    Vll.append(2 * pi * np.einsum('am,rm,bm->abr', Ya * wm, g * g * br, Ya, optimize=True))
    dVz.append(-4 * z / S ** 2 * g * br + g * g * (Zn * z / rc ** 3 + v1 + 4 * v2 * z))
def ops(s, L):      # collocation of r^2 (H - E) with boundary rows R(S) = identity
    if (s, L) not in cache:
        n, M = L + 1, NP + 1; A, K, b = np.zeros((n * M, n * M)), np.zeros((n * M, n * M)), np.zeros((n * M, n))
        for l in range(n):
            row, col = slice(l * M, l * M + NP), slice(l * M, (l + 1) * M)
            for j in range(n): A[row, j * M:(j + 1) * M] = (r * r * Vll[s][l, j])[:, None] * B0
            A[row, col] -= 0.5 * ((r * r)[:, None] * B2 + 2 * r[:, None] * B1 - l * (l + 1) * B0)
            K[row, col] = (r * r)[:, None] * B0; A[l * M + NP, col] = 1; b[l * M + NP, l] = 1
        cache[s, L] = A, K, b
    return cache[s, L]
def cell(s, E, L, Enu=None):   # log-derivative matrix D, waves and radial derivatives
    A, K, b = ops(s, L); n = L + 1
    if Enu is None:
        C = np.linalg.solve(A - E * K, b).reshape(n, NP + 1, n)
        return e1 @ C, B0 @ C, B1 @ C
    if (s, L, Enu) not in cache:
        C = np.linalg.solve(A - Enu * K, b)
        C = np.c_[C, np.linalg.solve(A - Enu * K, K @ C)].reshape(n, NP + 1, 2 * n)
        U, dU, l = B0 @ C, B1 @ C, np.arange(n); w2 = wr * r * r
        H = 0.5 * np.einsum('lra,r,lrb->ab', dU, w2, dU) + 0.5 * np.einsum('l,lra,r,lrb->ab', l * (l + 1.), U, wr, U) \
            + np.einsum('lra,ljr,jrb->ab', U, Vll[s][:n, :n] * w2, U, optimize=True)
        cache[s, L, Enu] = U, dU, H, np.einsum('lra,r,lrb->ab', U, w2, U)
    U, dU, H, O = cache[s, L, Enu]; G = H - E * O
    T = np.vstack([np.eye(n), -np.linalg.solve(G[n:, n:], G[n:, :n])])
    return 2 / S ** 2 * (T.T @ G @ T), U @ T, dU @ T
def outw(l, kap, rad, m, shift):   # k_l Y_l0 centred at -shift along z
    rho = np.sqrt(rad ** 2 + shift ** 2 + 2 * rad * m * shift)
    return sk(l, kap * rho) * Y(l, np.clip((rad * m + shift) / rho, -1, 1))
def proj(s, d, rad, kap, n):
    return 2 * pi * (Ya[:n + 1] * wm) @ np.array([outw(l, kap, rad, mu, SG[s] * d) for l in range(n)]).T
def secular(E, d, L, Enu=None):
    kap, n, l = np.sqrt(-2 * E), L + 1, np.arange(L + 1); kS = sk(l, kap * S)
    Lk, Li = np.diag(kap * sk(l, kap * S, True) / kS), np.diag(kap * si(l, kap * S, True) / si(l, kap * S))
    c = [cell(s, E, L, Enu) for s in (0, 1)]; X = [proj(s, d, S, kap, n) / kS for s in (0, 1)]
    return np.block([[Lk - c[0][0], (Li - c[0][0]) @ X[0][:n]], [(Li - c[1][0]) @ X[1][:n], Lk - c[1][0]]]), c, X, kS
def root(lo, hi, d, L, Enu=None):
    return brentq(lambda E: np.linalg.det(secular(E, d, L, Enu)[0]), lo, hi, xtol=1e-15, rtol=1e-15)
def forces(E0, L, Enu=None):       # eigenvalue, FD force, HF force, Pulay formula on site A
    E, Eu, Ed = [root(E0 - .008, E0 + .008, d0 + t_, L, Enu) for t_ in (0, 1e-3, -1e-3)]
    N, c, X, kS = secular(E, d0, L, Enu); n, kap = L + 1, np.sqrt(-2 * E)
    be = np.linalg.svd(N)[2][-1].reshape(2, n); b = be / kS; w2 = wr * r * r; norm = 0
    x5, w5 = leg.leggauss(50); mm = np.r_[(mu - 1) / 2, (mu + 1) / 2]; wmm = np.r_[wm, wm] / 2
    for s in (1, 0):
        ain = X[s] @ be[1 - s]; cf = be[s] + ain[:n]; psi, dpsi = c[s][1] @ cf, c[s][2] @ cf
        amp = ain / si(np.arange(n + 1), kap * S)
        oth = sum(b[1 - s, l] * outw(l, kap, r[:, None], mu, SG[s] * d0) for l in range(n))
        norm += (w2 * psi ** 2).sum() + 2 * pi * w2 @ oth ** 2 @ wm \
            - sum(amp[l] ** 2 * (w2 * si(l, kap * r) ** 2).sum() for l in range(n))
        top = np.where(SG[s] * mm < 0, np.minimum(d0 / (2 * abs(mm)), S + 20 / kap), S + 20 / kap)
        ro = S + np.outer((x5 + 1) / 2, top - S); wo = np.outer(w5 / 2, (top - S) * wmm)
        f = sum(b[s, l] * outw(l, kap, ro, mm, 0.) + b[1 - s, l] * outw(l, kap, ro, mm, SG[s] * d0) for l in range(n))
        norm += 2 * pi * (wo * ro ** 2 * f ** 2).sum()
    hf = 2 * pi * w2 @ ((psi.T @ Ya[:n]) ** 2 * dVz[0]) @ wm
    al = n / np.sqrt(4 * n * n - 1)
    up, dn = al * (dpsi[L] - L * psi[L] / r), al * amp[n] * kap * si(L, kap * r)
    pu, pd = 2 * (w2 * psi * Vll[0][:n, n] * up).sum(), -2 * (w2 * psi * Vll[0][:n, L] * dn).sum()
    return E, -(Eu - Ed) / 2e-3, hf / norm, pu / norm, pd / norm
lv = np.arange(5)[:, None]
gS, g1 = proj(0, d0, S, .8, 4) / si(lv, .8 * S), proj(0, d0, 1.2, .8, 4) / si(lv, .8 * 1.2)
assert np.allclose(gS, g1, rtol=1e-9) and np.allclose(gS[:4], (proj(1, d0, S, .8, 4) / si(lv, .8 * S))[:4].T, rtol=1e-9)
print(f"KKR model: S = {S} bohr, d = {d0} bohr, (Z, v1 Ha/bohr, v2 Ha/bohr^2) A {PAR[0]} B {PAR[1]}")
print("L, eps (Ha), then Ha/bohr: FD force, HF, Pulay QdP, Pulay PdQ, Pulay sum, FD-HF-Pulay")
tab = []
for L in range(7):
    Eg = np.arange(-0.9, -0.03, 0.02); s0 = np.sign(np.linalg.det(secular(Eg[0], d0, L)[0]))
    i = next(i for i in range(1, len(Eg)) if np.sign(np.linalg.det(secular(Eg[i], d0, L)[0])) != s0)
    E, fd, hf, pu, pd = forces(root(Eg[i - 1], Eg[i], d0, L), L); tab.append((E, fd, hf, pu + pd))
    print(f"{L} {E:.8f} {fd:.7f} {hf:.7f} {pu:.2e} {pd:.2e} {pu + pd:.2e} {fd - hf - pu - pd:.0e}")
    assert abs(fd - hf - pu - pd) < 1e-7
assert abs(tab[0][3]) > 1e-4 and max(abs(tab[5][3]), abs(tab[6][3])) < 1e-3 * abs(tab[0][3])
assert abs(tab[6][3]) < 1e-4 * abs(tab[6][1])
print(f"L=6 force = {tab[6][1] * EVA:.5f} eV/Angstrom; |Pulay/force| L=2,3,4: "
      + " ".join(f"{abs(tab[L][3] / tab[L][1]):.1e}" for L in (2, 3, 4)))
print("linearised, L=4: omega (Ha), eps error (Ha), extra Pulay (Ha/bohr), force error (Ha/bohr)")
E4, fd4, hf4 = tab[4][:3]; lin = []
for om in (0.2, 0.1, 0.05):
    E, fd, hf = forces(E4, 4, E4 - om)[:3]; lin.append((E - E4, (fd - hf) - (fd4 - hf4)))
    print(f"{om} {lin[-1][0]:.3e} {lin[-1][1]:.3e} {fd - fd4:.1e}")
    assert lin[-1][0] > 0
re_, rp = lin[1][0] / lin[2][0], lin[1][1] / lin[2][1]
print(f"ratios omega 0.1/0.05: eigenvalue error {re_:.2f}, extra Pulay {rp:.2f}")
assert 13 < re_ < 19 and 3.4 < rp < 4.6   # leading powers 16 and 4, next order in omega allowed
print("ALL CHECKS PASSED")
```

Output:

```
Li2 LDA, R = 4.5 bohr, 12s10p3d, s exponents 0.025 to 2073 bohr^-2, ratio 2.8
levels 1sg 1su 2sg = -1.840357 -1.838916 -0.121445 Ha; spherical core -1.839612 Ha
E spherical core = -14.721591 Ha, E all-electron = -14.721681 Ha
E_sph - E_ae = 9.022e-05 Ha, gap = 9.733e-05 Ha, ratio = 0.927
dV_C/dz(0): l=1 limit -0.011570, density integral -0.011570 Ha/bohr
nuclear term Z dV_C/dz: -0.034709 Ha/bohr
core term, Coulomb: 0.052297 Ha/bohr
uniform-field value -2 dV_C/dz: 0.023139 Ha/bohr
core term, xc: -0.004308 Ha/bohr
core term, total: 0.047989 Ha/bohr
ionic HF force: 0.013280 Ha/bohr
FD fixed basis, rigid core: 0.013280 Ha/bohr
FD moving basis, spherical core: 0.013258 Ha/bohr
FD moving basis, all-electron: 0.013335 Ha/bohr
bare HF, all-electron density: 0.013317 Ha/bohr
ionic - FD fixed = -1.5e-07, ionic - FD sph = 2.2e-05, sph - ae = -7.7e-05 Ha/bohr
error without core term = -0.048043 Ha/bohr
ionic force = 0.6829 eV/Angstrom, all-electron FD = 0.6857 eV/Angstrom
KKR model: S = 2.0 bohr, d = 4.5 bohr, (Z, v1 Ha/bohr, v2 Ha/bohr^2) A (1.5, 0.1, 0.05) B (1.4, -0.1, 0.05)
L, eps (Ha), then Ha/bohr: FD force, HF, Pulay QdP, Pulay PdQ, Pulay sum, FD-HF-Pulay
0 -0.58122422 -0.0006810 0.0463672 -4.64e-02 -6.81e-04 -4.70e-02 -8e-10
1 -0.58154818 -0.0008042 -0.0011899 4.00e-04 -1.48e-05 3.86e-04 -9e-10
2 -0.58161022 -0.0007894 -0.0007918 -3.18e-06 5.53e-06 2.35e-06 -9e-10
3 -0.58161053 -0.0007904 -0.0007905 1.16e-08 4.50e-08 5.66e-08 -9e-10
4 -0.58161057 -0.0007906 -0.0007906 -4.94e-12 -6.66e-09 -6.67e-09 -9e-10
5 -0.58161057 -0.0007906 -0.0007906 -1.23e-12 -1.36e-10 -1.38e-10 -9e-10
6 -0.58161057 -0.0007906 -0.0007906 -2.23e-13 -1.33e-11 -1.36e-11 -9e-10
L=6 force = -0.04065 eV/Angstrom; |Pulay/force| L=2,3,4: 3.0e-03 7.2e-05 8.4e-06
linearised, L=4: omega (Ha), eps error (Ha), extra Pulay (Ha/bohr), force error (Ha/bohr)
0.2 3.413e-04 4.498e-04 -6.7e-06
0.1 2.349e-05 1.151e-04 -8.3e-07
0.05 1.540e-06 2.905e-05 -1.0e-07
ratios omega 0.1/0.05: eigenvalue error 15.25, extra Pulay 3.96
ALL CHECKS PASSED
```
